# Surface Green functions by decimation: layer doubling and contact convergence: a program that tests the result

```python
"""
Surface Green function of a half-infinite lead by decimation.
Result under test: after k iterations the surviving layers are N = 2**k apart,
N-1 layers are eliminated between neighbours, and inv(Ds_k) is exactly the
surface Green function of an isolated slab of N layers.  The truncation error
falls as rho**(2N), rho = largest decaying Bloch factor.
Symbols: z = E + i*eta;  D = z*S00 - H00;  a = H01 - z*S01;  b = H01^+ - z*S01^+.
The matrix z*S - H has D on the diagonal, -a above and -b below it.
Energies in eV, Green functions in 1/eV, Bloch phase theta in rad per layer.
"""
import numpy as np
from scipy.linalg import eig, eigh
from scipy.optimize import brentq

inv, norm = np.linalg.inv, np.linalg.norm
H00 = np.array([[0.0, 0.3], [0.3, 4.0]])
H01 = np.array([[-1.0, 0.4], [-0.4, 0.5]])
S00 = np.eye(2)
S01 = np.array([[0.10, 0.05], [-0.05, 0.08]])
E_GAP, E_BAND, U_BARRIER = 3.0, 0.5, 3.0


def blocks(z):
    return z * S00 - H00, H01 - z * S01, H01.T - z * S01.T


def decimate(D, a, b, steps):
    """History of (surface block, bulk block, forward, backward coupling)."""
    Ds = D.copy()
    history = [(Ds, D, a, b)]
    for _ in range(steps):
        ga, gb = np.linalg.solve(D, a), np.linalg.solve(D, b)
        Ds = Ds - a @ gb
        D, a, b = D - a @ gb - b @ ga, a @ ga, b @ gb
        history.append((Ds, D, a, b))
    return history


def chain(D, a, b, layers):
    return (np.kron(np.eye(layers), D) - np.kron(np.eye(layers, k=1), a)
            - np.kron(np.eye(layers, k=-1), b))


def block(M, i, j):
    return M[2 * i:2 * i + 2, 2 * j:2 * j + 2]


def bloch_modes(D, a, b):
    """Solve (D - a*lam - b/lam) u = 0; return decaying and growing modes."""
    Z, I = np.zeros((2, 2)), np.eye(2)
    lam, vec = eig(np.block([[Z, I], [-b, D]]), np.block([[I, Z], [Z, a]]))
    order = np.argsort(abs(lam))
    lam, u = lam[order], vec[:2, order]
    u = u / norm(u, axis=0)
    assert abs(lam[1]) < 1 < abs(lam[2])
    return lam[:2], u[:, :2], lam[2:], u[:, 2:]


def surface_from_modes(D, a, b):
    lam, u, _, _ = bloch_modes(D, a, b)
    transfer = u @ np.diag(lam) @ inv(u)
    return inv(D - a @ transfer), transfer, max(abs(lam))


def close(x, y, tol):
    return norm(x - y) <= tol * max(norm(y), 1e-300)


# ---- bands of the infinite lead
def bands(theta):
    p = np.exp(1j * theta)
    Hk = H00 + H01 * p + H01.T / p
    Sk = S00 + S01 * p + S01.T / p
    return eigh(Hk, Sk, eigvals_only=True), np.linalg.eigvalsh(Sk)[0]


grid = np.linspace(0, np.pi, 401)
data = [bands(t) for t in grid]
levels = np.array([d[0] for d in data])
s_min = min(d[1] for d in data)
assert s_min > 0
assert levels[:, 0].max() < E_GAP < levels[:, 1].min()
crossings = int(np.sum(np.diff(np.sign(levels - E_BAND), axis=0) != 0))
assert crossings == 1
print("H00 (eV):", H00.tolist(), " H01 (eV):", H01.tolist())
print("S00:", S00.tolist(), " S01:", S01.tolist())
print(f"lower band: {levels[:,0].min():.4f} to {levels[:,0].max():.4f} eV")
print(f"upper band: {levels[:,1].min():.4f} to {levels[:,1].max():.4f} eV")
print(f"smallest overlap eigenvalue s_min = {s_min:.4f}")

# ---- exact layer count: compare with dense elimination of finite chains
eta = 1e-2
D, a, b = blocks(E_BAND + 1j * eta)
history = decimate(D, a, b, 12)
worst = 0.0
for k in range(6):
    N = 2**k
    Ds_k, D_k, a_k, b_k = history[k]
    slab = block(inv(chain(D, a, b, N)), 0, 0)
    centre = block(inv(chain(D, a, b, 2 * N - 1)), N - 1, N - 1)
    full = chain(D, a, b, N + 1)
    keep = np.r_[0:2, 2 * N:2 * N + 2]
    drop = np.arange(2, 2 * N)
    schur = full[np.ix_(keep, keep)]
    if len(drop):
        schur = schur - full[np.ix_(keep, drop)] @ np.linalg.solve(
            full[np.ix_(drop, drop)], full[np.ix_(drop, keep)])
    pairs = [(inv(Ds_k), slab), (inv(D_k), centre),
             (-a_k, schur[:2, 2:]), (-b_k, schur[2:, :2])]
    for x, y in pairs:
        worst = max(worst, norm(x - y) / norm(y))
        assert close(x, y, 1e-9)
    # neighbouring slab thicknesses must not fit
    for other in (N - 1, N + 1):
        if other > 0:
            wrong = block(inv(chain(D, a, b, other)), 0, 0)
            assert norm(inv(Ds_k) - wrong) > 1e-3
    # one-layer-at-a-time recursion needs N-1 steps for the same slab
    g = inv(D)
    for _ in range(N - 1):
        g = inv(D - a @ g @ b)
    assert close(g, inv(Ds_k), 1e-9)
print(f"largest relative deviation from dense elimination, k=0..5: {worst:.1e}")

# ---- stability bound for eta > 0
largest_inverse = 0.0
for Ds_k, D_k, _, _ in history:
    for C in (Ds_k, D_k):
        lowest = np.linalg.eigvalsh((C - C.conj().T) / 2j)[0]
        assert lowest >= eta * s_min * (1 - 1e-4) - 1e-11
    largest_inverse = max(largest_inverse, norm(inv(D_k), 2))
assert largest_inverse <= 1.0001 / (eta * s_min)
print(f"E={E_BAND} eV, eta={eta} eV: largest |inv(D_k)| = {largest_inverse:.3f}"
      f" 1/eV, bound = {1/(eta*s_min):.1f} 1/eV")

# ---- gap energy: exact error identity and doubling of the error exponent
eta_gap = 1e-6
D, a, b = blocks(E_GAP + 1j * eta_gap)
Gs, transfer, rho = surface_from_modes(D, a, b)
history = decimate(D, a, b, 8)
assert close(inv(history[-1][0]), Gs, 1e-11)
assert close(transfer, Gs @ b, 1e-11)
rho_left = max(abs(np.linalg.eigvals(a @ Gs)))
assert abs(rho_left - rho) < 1e-10
print(f"E={E_GAP} eV, eta={eta_gap} eV: rho = {rho:.6f}")
print("surface Green function diagonal, real part (1/eV):",
      np.round(np.diag(Gs).real, 6).tolist())
errors = []
for k in range(5):
    N = 2**k
    difference = Gs - inv(history[k][0])
    lead = chain(D, a, b, N + 1)
    lead[-2:, -2:] = inv(Gs)
    G = inv(lead)
    G0N, GNN, GN0 = block(G, 0, N), block(G, N, N), block(G, N, 0)
    assert norm(difference - G0N @ inv(GNN) @ GN0) < 1e-12
    assert close(GN0, np.linalg.matrix_power(transfer, N) @ Gs, 1e-9)
    assert close(G0N, Gs @ np.linalg.matrix_power(a @ Gs, N), 1e-9)
    errors.append(norm(difference, 2))
    print(f"  k={k} N={N:2d} eliminated between={N-1:2d}"
          f" error={errors[-1]:.3e} 1/eV")
slope = np.log(errors[4] / errors[3]) / 8
assert abs(slope - 2 * np.log(rho)) < 2e-3
print(f"ln(error) per layer, N=8 to 16: {slope:.5f};"
      f" 2 ln(rho) = {2*np.log(rho):.5f}")

# ---- band energy: iteration count against broadening
theta0 = brentq(lambda t: bands(t)[0][0] - E_BAND, 0.01, np.pi - 0.01)
h = 1e-4
slope_band = abs(bands(theta0 + h)[0][0] - bands(theta0 - h)[0][0]) / (2 * h)
print(f"E={E_BAND} eV: theta={theta0:.5f} rad, |dE/dtheta|={slope_band:.5f} eV")
target = 1e-6
for eta in (1e-2, 1e-4, 1e-6):
    D, a, b = blocks(E_BAND + 1j * eta)
    Gs, _, rho = surface_from_modes(D, a, b)
    errs = [norm(inv(s[0]) - Gs, 2) for s in decimate(D, a, b, 32)]
    needed = next(k for k, e in enumerate(errs) if e < target)
    estimate = np.log2(np.log(1 / target) * slope_band / (2 * eta))
    assert abs(-np.log(rho) * slope_band / eta - 1) < 2e-3
    assert abs(needed - np.ceil(estimate)) <= 1
    assert errs[-1] < 1e-7
    print(f"  eta={eta:.0e} eV: -ln(rho)={-np.log(rho):.4e}, estimate k="
          f"{estimate:.2f}, needed k={needed}, N={2**needed}")
print(f"  error target used for these counts: {target:.0e} 1/eV")

# ---- breakdown at eta = 0 for one orbital with unit hopping
theta = 0.7
Dk, ak = 2 * np.cos(theta), 1.0
for k in range(6):
    assert abs(Dk / ak - 2 * np.cos(2**k * theta)) < 1e-10
    Dk, ak = Dk - 2 * ak**2 / Dk, ak**2 / Dk
E_bad = 2 * np.cos(np.pi / 8)
Dk, ak = E_bad, 1.0
for _ in range(2):
    Dk, ak = Dk - 2 * ak**2 / Dk, ak**2 / Dk
chain7 = np.eye(7, k=1) + np.eye(7, k=-1)
assert abs(Dk / ak) < 1e-12
assert min(abs(np.linalg.eigvalsh(chain7) - E_bad)) < 1e-12
print(f"one orbital, hopping 1 eV, eta=0, E={E_bad:.6f} eV:"
      f" |D_2/alpha_2| = {abs(Dk/ak):.1e}")

# ---- leakage through a barrier between two leads
eta = 1e-6
z = E_BAND + 1j * eta
D, a, b = blocks(z)
Db, ab, bb = blocks(z - U_BARRIER)
_, ai, bi = blocks(z - U_BARRIER / 2)
right_history = decimate(D, a, b, 30)
left_history = decimate(D, b, a, 30)


def transmission(M, k):
    sigma_L = bi @ inv(left_history[k][0]) @ ai
    sigma_R = ai @ inv(right_history[k][0]) @ bi
    A = chain(Db, ab, bb, M)
    A[:2, :2] -= sigma_L
    A[-2:, -2:] -= sigma_R
    G1M = block(inv(A), 0, M - 1)
    gam_L = 1j * (sigma_L - sigma_L.conj().T)
    gam_R = 1j * (sigma_R - sigma_R.conj().T)
    return np.trace(gam_L @ G1M @ gam_R @ G1M.conj().T).real


def wave_matching(M):
    """Transmission and reflection of the one open Bloch wave."""
    lam, u, mu, v = bloch_modes(D, a, b)
    forward = u @ np.diag(lam) @ inv(u)
    backward = v @ np.diag(1 / mu) @ inv(v)
    j = int(np.argmax(abs(lam)))
    A = chain(Db, ab, bb, M + 2)
    A[:2, :2], A[-2:, -2:] = D - b @ backward, D - a @ forward
    A[:2, 2:4], A[2:4, :2] = -ai, -bi
    A[-4:-2, -2:], A[-2:, -4:-2] = -ai, -bi
    source = np.zeros(2 * (M + 2), complex)
    source[:2] = b @ (u[:, j] / lam[j] - backward @ u[:, j])
    psi = np.linalg.solve(A, source)
    t = inv(u) @ psi[-2:]
    r = inv(v) @ (psi[:2] - u[:, j])
    return abs(t[j])**2, abs(r[int(np.argmin(abs(mu)))])**2


print(f"barrier: U={U_BARRIER} eV, E={E_BAND} eV, eta={eta:.0e} eV")
T = {}
for M in (2, 4, 6, 8):
    T[M] = transmission(M, 30)
    T_wave, R_wave = wave_matching(M)
    assert abs(T[M] / T_wave - 1) < 1e-4
    assert abs(T_wave + R_wave - 1) < 1e-4
    print(f"  M={M} barrier layers: T={T[M]:.5e}, wave matching={T_wave:.5e}")
kappa = -np.log(max(abs(bloch_modes(Db, ab, bb)[0])))
decay = np.log(T[6] / T[8]) / 2
assert abs(decay - 2 * kappa) < 5e-3
print(f"  decay of ln T per layer, M=6 to 8: {decay:.5f};"
      f" 2*kappa={2*kappa:.5f}")
for k in (8, 16, 20, 22, 24, 26):
    print(f"  M=4, stopped at k={k}: T/T(k=30)={transmission(4, k)/T[4]:.6e}")
assert transmission(4, 8) / T[4] < 0.01
assert abs(transmission(4, 26) / T[4] - 1) < 1e-5
print("ALL CHECKS PASSED")
```

Printed output:

```
H00 (eV): [[0.0, 0.3], [0.3, 4.0]]  H01 (eV): [[-1.0, 0.4], [-0.4, 0.5]]
S00: [[1.0, 0.0], [0.0, 1.0]]  S01: [[0.1, 0.05], [-0.05, 0.08]]
lower band: -1.6775 to 2.3869 eV
upper band: 3.6845 to 4.3211 eV
smallest overlap eigenvalue s_min = 0.7908
largest relative deviation from dense elimination, k=0..5: 1.5e-14
E=0.5 eV, eta=0.01 eV: largest |inv(D_k)| = 1.914 1/eV, bound = 126.4 1/eV
E=3.0 eV, eta=1e-06 eV: rho = 0.573796
surface Green function diagonal, real part (1/eV): [0.408143, -0.930119]
  k=0 N= 1 eliminated between= 0 error=1.528e-01 1/eV
  k=1 N= 2 eliminated between= 1 error=6.852e-02 1/eV
  k=2 N= 4 eliminated between= 3 error=8.581e-03 1/eV
  k=3 N= 8 eliminated between= 7 error=1.027e-04 1/eV
  k=4 N=16 eliminated between=15 error=1.419e-08 1/eV
ln(error) per layer, N=8 to 16: -1.11093; 2 ln(rho) = -1.11096
E=0.5 eV: theta=1.90317 rad, |dE/dtheta|=2.15590 eV
  eta=1e-02 eV: -ln(rho)=4.6384e-03, estimate k=10.54, needed k=11, N=2048
  eta=1e-04 eV: -ln(rho)=4.6384e-05, estimate k=17.18, needed k=18, N=262144
  eta=1e-06 eV: -ln(rho)=4.6384e-07, estimate k=23.83, needed k=24, N=16777216
  error target used for these counts: 1e-06 1/eV
one orbital, hopping 1 eV, eta=0, E=1.847759 eV: |D_2/alpha_2| = 5.8e-16
barrier: U=3.0 eV, E=0.5 eV, eta=1e-06 eV
  M=2 barrier layers: T=1.66269e-02, wave matching=1.66269e-02
  M=4 barrier layers: T=1.20834e-04, wave matching=1.20834e-04
  M=6 barrier layers: T=8.78839e-07, wave matching=8.78838e-07
  M=8 barrier layers: T=6.39207e-09, wave matching=6.39206e-09
  decay of ln T per layer, M=6 to 8: 2.46177; 2*kappa=2.46177
  M=4, stopped at k=8: T/T(k=30)=5.406185e-08
  M=4, stopped at k=16: T/T(k=30)=6.278997e-03
  M=4, stopped at k=20: T/T(k=30)=2.072149e-01
  M=4, stopped at k=22: T/T(k=30)=1.062010e+00
  M=4, stopped at k=24: T/T(k=30)=9.999993e-01
  M=4, stopped at k=26: T/T(k=30)=1.000000e+00
ALL CHECKS PASSED
```
